\section*{Via failure probability from chain yield, with first corrections}

\section{The conversion to be chosen}

A yield calculation for a circuit with a billion vias needs the probability that one via is open. A via chain supplies something else: the share of chains in which a million vias in series all conduct. Suppose that this share is 90 percent. One must then decide whether to divide the failed 10 percent by a million, to take a logarithm first, or to keep the full millionth root. The first choice gives 100 parts per billion (ppb), the other two about 105 ppb. For a billion vias the difference is five expected opens. Whether it matters depends on the other errors of the estimate, so these must be sized too.

Let $N=10^6$ be the number of vias in a chain, $M=10^9$ the number in the large population, and $Y=0.90$ the probability that a chain has no open. The basic model makes three assumptions: each via is open with the same probability $p$, vias fail independently, and nothing but a via can interrupt a chain. An open is counted at the time of test; failures that develop later in use are outside the estimate. At first $Y$ is taken as known; its sampling error is treated in Section 5.

\section{Long chains at fixed yield}

A via conducts with probability $1-p$. The chain conducts if all $N$ vias do, and independence allows the probabilities to be multiplied:
\begin{equation}
Y=(1-p)^N .
\end{equation}
Taking the positive $N$th root gives
\begin{equation}
p=1-Y^{1/N}.
\end{equation}
To see its size, define the positive number
\begin{equation}
\lambda=-\ln Y .
\end{equation}
Then $Y=e^{-\lambda}$ and $Y^{1/N}=e^{-\lambda/N}$. With $x=\lambda/N$, the exponential series gives
\begin{align}
p&=1-e^{-x}
=1-\left(1-x+\frac{x^2}{2}-\cdots\right)\\
&=x-\frac{x^2}{2}+\cdots
=\frac{\lambda}{N}\left(1-\frac{\lambda}{2N}+\cdots\right).
\end{align}
The leading result is therefore $p\simeq\lambda/N$, and the first correction lowers it. The error of the leading term relative to $p$ is
\begin{equation}
\frac{x}{p}-1=\frac{1}{1-x/2+\cdots}-1
\simeq\frac{x}{2}=\frac{\lambda}{2N}.
\end{equation}

For $Y=0.90$ one has $\lambda=0.105361$, so that
\begin{equation}
p\simeq\frac{0.105361}{10^6}=1.05\times10^{-7}=105\ \mathrm{ppb}.
\end{equation}
This is one open in about 9.5 million vias. The relative error of the leading term is $5.3\times10^{-8}$. The choice between the logarithm and the full root thus has no practical effect here. The expansion needs $\lambda/N\ll1$, which is a condition on the single via. It does not require the chain yield to be close to one.

\section{High yield and the missing five percent}

The simpler conversion, failed share divided by $N$, rests on a second approximation. Let $f=1-Y$ be the failed share. For $0\le f<1$,
\begin{align}
\lambda&=-\ln(1-f)=\int_0^f\frac{dt}{1-t}\\
&=\int_0^f(1+t+t^2+\cdots)\,dt
=f+\frac{f^2}{2}+\frac{f^3}{3}+\cdots .
\end{align}
Hence, with the much smaller correction in $1/N$ dropped,
\begin{equation}
p\simeq\frac{1}{N}\left(f+\frac{f^2}{2}+\cdots\right).
\end{equation}
For $f=0.10$ the first term gives 100 ppb and the second adds $0.005/10^6$, or 5 ppb. The third adds about 0.3 ppb. The first correction therefore accounts for most of the difference between the two conversions. Relative to $p$, the value $f/N$ is 5.1 percent low.

The correction has a direct meaning. Let $K$ be the number of opens in a chain. Its mean is $\langle K\rangle=Np$, because each via contributes $p$. The same mean can be written by counting how often there is at least one open, at least two, and so on:
\begin{equation}
\langle K\rangle=P(K\ge1)+P(K\ge2)+P(K\ge3)+\cdots .
\end{equation}
A chain with $K$ opens is counted in the first $K$ terms, which is why the sum is the mean. The first term is $f$. The rest is what is lost when every failed chain is credited with a single open. There are $N$ ways to choose the one failed via in a chain with one open, so
\begin{equation}
P(K\ge2)=1-(1-p)^N-Np(1-p)^{N-1}.
\end{equation}
Since $Np\simeq\lambda$ and $(1-p)^{N-1}\simeq e^{-\lambda}$, this becomes
\begin{align}
P(K\ge2)&\simeq1-(1+\lambda)e^{-\lambda}\\
&=1-(1+\lambda)\left(1-\lambda+\frac{\lambda^2}{2}-\cdots\right)
=\frac{\lambda^2}{2}+\cdots .
\end{align}
To this order $\lambda^2/2=f^2/2$, the correction found above. In the example 0.518 percent of chains have two or more opens, and a failed chain holds on average
\begin{equation}
\frac{Np}{f}=\frac{0.10536}{0.10}=1.054
\end{equation}
opens.

A simulation drew the vias one by one for 200\,000 shorter chains of 1000 vias, with $p$ raised to keep the yield at 90 percent. It gave a yield of 89.95 percent, 0.1060 opens per chain and 1.054 opens per failed chain. The statistical error of the mean number of opens is about $\sqrt{0.105/200\,000}=0.0007$, so the result agrees with 0.1054 and excludes 0.100.

At lower yield the high-yield series becomes poor. For $Y=0.5$ one has $\lambda=\ln2=0.693$, whereas $f=0.5$ is 28 percent too low. As $Y$ approaches zero, $f/N$ saturates at $1/N$, while $\lambda/N$ continues to grow. The logarithm remains the right conversion within the independent model, as long as $\lambda/N$ is small.

Part of the result survives without independence. In every chain $K$ is at least one if the chain has failed, and zero otherwise. Averaging gives $\langle K\rangle\ge f$, or
\begin{equation}
\bar p=\frac{\langle K\rangle}{N}\ge\frac{f}{N}=100\ \mathrm{ppb},
\end{equation}
where $\bar p$ is the average failure probability per via. This bound holds for any correlation, provided that vias cause all the failures. The yield gives no comparably tight upper bound: if every via in a failed chain were open, the same 90 percent yield would mean $\bar p=0.10$. Independence, together with a small failure probability for every single via, turns the yield into the estimate of 105 ppb.

\section{Opens among a billion vias}

Give via $i$ a variable $z_i$ that is one if the via is open and zero otherwise. The number of opens is $S=\sum_i z_i$, and
\begin{equation}
\langle S\rangle=\sum_{i=1}^{M}\langle z_i\rangle=Mp
=10^9\times1.05\times10^{-7}\simeq105 .
\end{equation}
The billion vias may be pictured as 1000 chains. On average 100 of them fail, and these hold about 105 opens.

This is a mean. Because $z_i^2=z_i$, each variable has variance $p-p^2$. Variances of independent variables add, so
\begin{equation}
\sigma_S^2=Mp(1-p)\simeq Mp,
\qquad
\sigma_S\simeq\sqrt{105.36}=10.3 .
\end{equation}
For many vias with small $p$ the count distribution is nearly Poisson. The binomial probability of $k$ opens is
\begin{equation}
P(k)=\frac{M(M-1)\cdots(M-k+1)}{k!}\,p^k(1-p)^{M-k}.
\end{equation}
For $k^2\ll M$ the first product is close to $M^k$. For $Mp^2\ll1$ and $kp\ll1$ the last factor is close to $e^{-Mp}$. Therefore
\begin{equation}
P(k)\simeq\frac{(Mp)^k}{k!}e^{-Mp}.
\end{equation}
Near the mean, $k^2/M$ and $Mp^2$ are both about $10^{-5}$. The central 95 percent range of this distribution is 86 to 126 opens, with $p$ held fixed.

The chance that the whole population has no open is
\begin{equation}
(1-p)^M=\left[(1-p)^N\right]^{M/N}=Y^{M/N}
=0.9^{1000}=1.7\times10^{-46}.
\end{equation}
A circuit that needs each of these vias would thus have no useful yield in this model. For 90 percent of such circuits to be free of opens, the required probability is
\begin{equation}
p_{\rm target}=1-Y^{1/M}\simeq\frac{\lambda}{M}=0.105\ \mathrm{ppb}.
\end{equation}
It is lower by the factor $M/N=1000$. The condition refers to independent vias without redundancy.

\section{A yield measured on a finite sample}

Let $n$ independent chains be tested and let $\hat Y$ be the measured share without an open. The number of good chains is binomial, so $\hat Y$ has mean $Y$ and variance $Yf/n$. Write $\hat Y=Y+\delta$. The estimate of $\lambda$ is
\begin{align}
\hat\lambda&=-\ln(Y+\delta)
=-\ln Y-\ln\left(1+\frac{\delta}{Y}\right)\\
&=\lambda-\frac{\delta}{Y}+\frac{\delta^2}{2Y^2}+\cdots .
\end{align}
The linear term sets the leading standard error:
\begin{equation}
\sigma_\lambda^2\simeq\frac{\langle\delta^2\rangle}{Y^2}
=\frac{1}{Y^2}\frac{Yf}{n}=\frac{f}{nY}.
\end{equation}
Its average vanishes, so the first shift of the mean comes from the quadratic term:
\begin{equation}
\langle\hat\lambda\rangle-\lambda\simeq
\frac{\langle\delta^2\rangle}{2Y^2}=\frac{f}{2nY}.
\end{equation}
For $n=1000$,
\begin{equation}
\sigma_\lambda=\sqrt{\frac{0.10}{1000\times0.90}}=0.0105 .
\end{equation}
The standard error of $p$ is 10.5 ppb, or 10 percent of $p$. The shift of the mean is $5.6\times10^{-5}$ in $\lambda$, about 0.05 percent, and can be dropped. The sampling error is thus twice the 5 ppb gained by the logarithm. The logarithm is still worth taking, since it removes a one-sided error that more chains would not reduce.

Consider now a prediction for a new billion vias, separate from the tested chains. The estimated rate contributes a standard deviation $(M/N)\sigma_\lambda=10.5$ to the predicted number. The new count scatters independently by 10.3. The variances add:
\begin{equation}
\sigma_{\rm pred}=\sqrt{10.26^2+10.54^2}=14.7 .
\end{equation}
In 200\,000 random repetitions of the sample and the new count, the standard deviation of their difference agreed with this value within 1.5 percent.

The two contributions are nearly equal for a reason. The ratio of their variances is
\begin{equation}
\frac{(M/N)^2f/(nY)}{M\lambda/N}
=\frac{M}{nN}\,\frac{f}{Y\lambda}.
\end{equation}
Here the sample also contains $nN=10^9$ vias, so the first factor is one. The second is $0.10/(0.90\times0.10536)=1.05$. It exceeds one because a yield test records whether a chain failed, and not how many opens it held.

For a fixed number $n$ of tested chains, the relative error $\sigma_\lambda/\lambda$ also shows which chain lengths suit the measurement. With $Y=e^{-\lambda}$,
\begin{equation}
\frac{\sigma_\lambda}{\lambda}=\frac{1}{\lambda}\sqrt{\frac{e^\lambda-1}{n}} .
\end{equation}
For small $\lambda$ this tends to $1/\sqrt{n\lambda}$: few chains fail, and their number is uncertain. For large $\lambda$ it grows as $e^{\lambda/2}/(\lambda\sqrt n)$: few chains survive. Between these limits the error is smallest near $\lambda=1.6$, a yield of about 20 percent. If instead the total number $nN$ of tested vias is fixed, shorter chains give the smaller error, because fewer opens share a chain with another open. The formula needs many good and many failed chains in the sample.

\section{Clustered failures}

Suppose that the failure rate varies from region to region. Let $r$ be the expected number of opens in a chain within a given region, and let $r$ follow a gamma distribution with mean $m$ and shape $\alpha$:
\begin{equation}
g(r)=\frac{r^{\alpha-1}e^{-r/\theta}}{\Gamma(\alpha)\theta^\alpha},
\qquad \theta=\frac{m}{\alpha}.
\end{equation}
Small $\alpha$ means strong clustering. At fixed $r$ a chain has no open with probability $e^{-r}$. Averaging and using $\int_0^\infty r^{\alpha-1}e^{-sr}dr=\Gamma(\alpha)s^{-\alpha}$ with $s=1+1/\theta$ gives
\begin{equation}
Y=\int_0^\infty g(r)e^{-r}\,dr=(\theta s)^{-\alpha}
=\left(1+\frac{m}{\alpha}\right)^{-\alpha}.
\end{equation}
Solving for $m$ and inserting $Y=e^{-\lambda}$,
\begin{equation}
m=\alpha\left(Y^{-1/\alpha}-1\right)
=\alpha\left(e^{\lambda/\alpha}-1\right)
=\lambda+\frac{\lambda^2}{2\alpha}+\cdots .
\end{equation}
The first correction is positive: at fixed yield, clustering puts more opens into the chains that fail. For $\alpha=2$ it adds $0.0111/4=0.0028$ to $\lambda$, and the full formula gives a mean failure probability of 108 ppb. For $\alpha=0.5$ the full formula gives 117 ppb. The independent limit returns as $\alpha\to\infty$.

The scatter can change far more. The count at fixed $r$ has variance $r$. The gamma distribution has $\langle r^2\rangle=\alpha(\alpha+1)\theta^2$, hence variance $\alpha\theta^2=m^2/\alpha$. The average of the first variance and the variance of the conditional mean add to
\begin{equation}
\sigma_K^2=m+\frac{m^2}{\alpha}.
\end{equation}
If each chain-sized block of the billion vias has its own independent rate, 1000 such variances add. For $\alpha=2$ the standard deviation is then 10.7, close to the Poisson value. If instead all the billion vias share one rate, the mean is 108.19 and
\begin{equation}
\sigma_S=\sqrt{108.19+\frac{108.19^2}{2}}=77 .
\end{equation}
The chance of no open becomes $(1+108.19/2)^{-2}=3.3\times10^{-4}$. Both cases have the same chain yield and the same mean count. The yield alone cannot tell them apart; the size of the regions must be known. In the second case the tested chains must also come from many regions for their average yield to represent the distribution.

\section{What the test calls an open}

Lines between the vias can break as well. If line opens are independent of via opens and Poisson distributed with mean $\lambda_{\rm line}$ per chain, the two survival probabilities multiply:
\begin{equation}
Y=e^{-Np}e^{-\lambda_{\rm line}}
\quad\Rightarrow\quad
Np=\lambda-\lambda_{\rm line}.
\end{equation}
Here $(1-p)^N$ has been replaced by $e^{-Np}$, as the expansion in Section 2 permits. A link with 200 nm of line gives 0.20 m per chain. An assumed 0.05 line opens per metre gives $\lambda_{\rm line}=0.010$, and the via value falls to 95 ppb. This is below the earlier bound of 100 ppb, because that bound assigned all the failures to vias.

A chain measurement also misses vias that are merely resistive. With 10 ohm per link the normal chain resistance is 10 Mohm. A link of 1000 ohm in place of a normal one raises it by 990 ohm. At a temperature coefficient of 0.3 percent per K, a change of 1 K raises it by 30\,000 ohm and hides the weak link. If the chain is called open above ten times its normal resistance, a single bad link must reach
\begin{equation}
(10-1)\times10\ \mathrm{Mohm}+10\ \mathrm{ohm}\simeq90\ \mathrm{Mohm}
\end{equation}
to be counted. Unless many resistive links in one chain reach the limit together, the 105 ppb therefore describe nearly complete interruptions. They say nothing about the number of partly voided vias.

The link resistance, link length and temperature coefficient used here are round illustrative numbers. In small copper vias, barrier layers and electron scattering at surfaces raise the resistance and lower the temperature coefficient, so 0.3 percent per K may be too high for a link of 10 ohm. A change of 1 K still hides the weak link as long as the coefficient exceeds 0.01 percent per K. The line-open density and the values of $\alpha$ are assumptions chosen to size the effects. A via probability of 105 ppb is far too high for a product that needs a billion single vias, as the target of 0.105 ppb shows. Real defects tend to cluster, which breaks the assumption of independence. For the two shapes considered, this moves the mean by 3 and 11 percent, while the standard deviation of the count can rise from 10 to 77 at $\alpha=2$. With 1000 tested chains and no separate control of line opens, ``about 100 ppb'' is as fine a statement as the data support.

\section*{Computed results}
\begin{verbatim}
Vias per chain: 1000000
Vias in large population: 1000000000
Share of chains with no open: 90.0 percent
-ln(Y): 0.105361
Single-via failure probability: 105.361 ppb
Vias per open: 9.491 million
Relative error of -ln(Y)/N: 5.27e-08
Failed share divided by N: 100.000 ppb
Shortfall of that value: 5.09 percent
Mean opens per failed chain: 1.0536
Chains with two or more opens: 0.518 percent
Simulated short chains: 200000 of 1000 vias
Simulated yield: 89.95 percent
Simulated mean opens per chain: 0.10598
Simulated opens per failed chain: 1.0544
Expected opens in large population: 105.36
Standard deviation of count: 10.26
Central 95 percent count range: 86 to 126
Chance of no open in population: 1.75e-46
p for 90 percent yield of population: 0.1054 ppb
Chains tested: 1000
Standard error of p: 10.54 ppb
Expected-opens error from sample: 10.54
Total prediction standard deviation: 14.71
Clustered mean p, alpha=2.0: 108.19 ppb
Clustered mean p, alpha=0.5: 117.28 ppb
Expected opens, alpha=2: 108.19
Count SD, alpha=2, chain regions: 10.68
Count SD, alpha=2, one region: 77.20
Chance of no open, alpha=2, one region: 3.29e-04
Line length per link: 200 nm
Line length per chain: 0.20 m
Assumed line opens: 0.05 per m
Line opens per chain: 0.0100
p corrected for line opens: 95.36 ppb
Resistance per link: 10 ohm
Chain resistance: 10.0 Mohm
Temperature coefficient: 0.3 percent per K
Chain shift for 1 K: 30.0 kohm
Resistance of weak link: 1000 ohm
Chain shift from weak link: 0.99 kohm
Open limit over normal chain resistance: 10
Link resistance at open limit: 90.0 Mohm
\end{verbatim}
